# Oxygen-pressure exponents of tracer diffusion in oxide films

An oxide layer annealed in oxygen gains or loses point defects, and the atoms of the layer move by means of those defects. The tracer diffusion coefficient $D^*$ can therefore depend on the oxygen pressure. This tutorial derives the exponent

$$n=\frac{d\ln D^*}{d\ln P},\qquad P=\frac{p_{\mathrm{O_2}}}{p^\circ},\quad p^\circ=1\ \text{bar},$$

at fixed temperature, first for a general oxide $M_aO_b$ and then for iron in a magnetite film, Fe₃O₄, serving as the oxide layer of a model memory stack.

## Conventions and premises

The film is a single phase, uniform and electrically neutral, and its defects are in equilibrium with an ideal oxygen gas. A defect has effective charge number $\nu$, the size of its charge relative to the perfect site in units of the elementary charge. Superscript primes mark negative and dots positive effective charge. The site fraction $c\ll1$ is the number of defects per host site, meaning a cation site for metal defects and an oxygen site for oxygen defects. The symbol $q$ is the number of compensating carriers per host site.

Forming one defect takes up $sm$ molecules of O₂. Here $m>0$, with $s=+1$ for uptake and $s=-1$ for release. Balancing atoms and lattice sites gives $m$:

- Cation vacancy: $\frac{b}{2a}\mathrm{O_2}\rightleftharpoons\frac{b}{a}O_O+V_M^{\nu\prime}+\nu h^\bullet$, so $s=+1$ and $m=b/(2a)$.
- Cation interstitial: $M_M+\frac{b}{a}O_O\rightleftharpoons M_i^{\nu\bullet}+\nu e'+\frac{b}{2a}\mathrm{O_2}$, so $s=-1$ and $m=b/(2a)$.
- Oxygen vacancy: $O_O\rightleftharpoons V_O^{\nu\bullet}+\nu e'+\frac12\mathrm{O_2}$, so $s=-1$ and $m=1/2$.

In the first line, $b/a$ new oxygen sites bring one new cation site with them, and that site is empty.

A tracer atom moves when a defect takes part in its jump. For dilute defects the chance of this is proportional to $c$, so

$$D^*=\kappa c .$$

The factor $\kappa$ contains the jump rate, jump distance and correlation factor, all taken as independent of $P$. The exponent of $D^*$ is then the exponent of $c$. For a metal defect the tracer is the metal, and for an oxygen defect it is oxygen.

## Route 1: mass action and charge balance

### General oxide

With the perfect lattice at unit activity and dilute defects and carriers, all three reactions give

$$c\,q^{\nu}=K P^{sm}. \tag{1}$$

Let fixed dopants supply $q_0\ge0$ carriers of the same sign as those supplied by the defect. Let the defects, the dopants and these carriers be the only charged species. Neutrality then requires

$$q=q_0+\nu c. \tag{2}$$

**Carriers from the defect alone.** With $q_0=0$, substituting $q=\nu c$ in (1) gives $\nu^\nu c^{\nu+1}=KP^{sm}$, hence

$$c=\left(\frac{K}{\nu^\nu}\right)^{1/(\nu+1)}P^{sm/(\nu+1)},\qquad n=\frac{sm}{\nu+1}. \tag{3}$$

**Pinned carriers.** If $q$ stays fixed, (1) gives $c=Kq^{-\nu}P^{sm}$, so $n=sm$. The charge number has dropped out.

**Between the limits.** Take the logarithm of (1), insert (2), and differentiate:

$$\frac{d\ln c}{d\ln P}\left(1+\frac{\nu^2c}{q_0+\nu c}\right)=sm
\quad\Longrightarrow\quad
n=\frac{sm}{1+\nu^2c/q}. \tag{4}$$

Setting $q=\nu c$ recovers $sm/(\nu+1)$. The condition $\nu^2c\ll q$ recovers $sm$.

| Oxide and defect | $sm$ | $n$, carriers from the defect | $n$, carriers pinned |
|---|---|---|---|
| $MO$, cation vacancy | $1/2$ | $1/[2(\nu+1)]$ | $1/2$ |
| $MO_2$, oxygen vacancy | $-1/2$ | $-1/[2(\nu+1)]$ | $-1/2$ |
| $MO_2$, cation interstitial | $-1$ | $-1/(\nu+1)$ | $-1$ |
| $M_3O_4$, cation vacancy | $2/3$ | $2/[3(\nu+1)]$ | $2/3$ |
| $M_3O_4$, cation interstitial | $-2/3$ | $-2/[3(\nu+1)]$ | $-2/3$ |

For doubly charged cation vacancies in undoped $MO$, $n=1/6$. Raising the pressure by a factor of 64 multiplies the vacancy fraction and $D^*$ by 2.00.

### Magnetite

Count oxygen as O²⁻ and each iron ion as Fe²⁺ or Fe³⁺. For $\mathrm{Fe}_{3-\delta}\mathrm{O}_4$, let $n_2$ and $n_3$ be the numbers of these iron ions per formula unit. Atom and charge balance read

$$n_2+n_3=3-\delta,\qquad 2n_2+3n_3=8,$$

with solution

$$n_2=1-3\delta,\qquad n_3=2+2\delta,\qquad r=\frac{n_3}{n_2}=\frac{2+2\delta}{1-3\delta}. \tag{5}$$

As $\delta\to0$ the ratio $r$ tends to 2. The composition itself pins the electronic carriers.

Two O₂ molecules build the sites of one formula unit, including three empty cation sites. The electrons come from eight Fe²⁺ ions:

$$2\,\mathrm{O_2}+8\,\mathrm{Fe^{2+}}\rightleftharpoons4\,\mathrm{O^{2-}}+3V_{\mathrm{Fe}}+8\,\mathrm{Fe^{3+}}. \tag{6}$$

With ideal mixing of the iron ions, mass action gives

$$c_V^3r^8=K_VP^2. \tag{7}$$

At fixed $r$ this yields $c_V\propto P^{2/3}$.

For interstitials, assume that an ion keeps the charge 2+ when it leaves its lattice site. Loss of one formula unit of sites gives

$$3\,\mathrm{Fe^{2+}_{lattice}}+4\,\mathrm{O^{2-}}+8\,\mathrm{Fe^{3+}}\rightleftharpoons3\,\mathrm{Fe}_i^{2+}+8\,\mathrm{Fe^{2+}}+2\,\mathrm{O_2}.$$

The iron-ion activities are again fixed, so $c_I^3P^2$ is constant and $c_I\propto P^{-2/3}$. Both defects carry iron tracer, and their contributions add:

$$D^*=A P^{2/3}+B P^{-2/3}. \tag{8}$$

The positive constants $A$ and $B$ depend on temperature.

Equation (7) also tells how firmly the carriers are pinned. Where vacancies outnumber interstitials so far that $\delta=3c_V$, differentiating (5) gives

$$\frac{d\ln r}{d\ln c_V}=\frac{12c_V}{(1+3c_V)(1-9c_V)},$$

and differentiating (7) gives

$$\frac{d\ln c_V}{d\ln P}=\frac{2}{3+8\,d\ln r/d\ln c_V}.$$

For an assumed vacancy fraction of 10⁻⁴, this exponent is 0.6645, compared with 0.6667 for fully fixed $r$.

## Route 2: fluctuations of the defect number

This route counts microscopic arrangements and reads the exponent from the spread of the defect number.

### General oxide

Let a piece of film have $N$ host sites, $n_d$ defects, $L$ places for carriers, and $Q=Q_0+\nu n_d$ carriers. Every counted arrangement is therefore neutral. Let $g$ be the Gibbs energy of forming one defect with its carriers, excluding the entropy of arrangement and the gas. The gas has chemical potential $\mu=\mu^\circ+k_BT\ln P$ per molecule. The probability of finding $n_d$ defects is

$$p(n_d)\propto\binom{N}{n_d}\binom{L}{Q}\exp\!\left[\frac{n_d(sm\mu-g)}{k_BT}\right].$$

For $n_d\ll N$ and $Q\ll L$, the binomials become $N^{n_d}/n_d!$ and $L^Q/Q!$. Hence

$$p(n_d)=\frac1Z\,\frac{y^{n_d}}{n_d!\,(Q_0+\nu n_d)!},\qquad
y=NL^\nu e^{(sm\mu^\circ-g)/k_BT}P^{sm}. \tag{9}$$

Here $Z$ normalises the sum. The mean is $\langle n_d\rangle=d\ln Z/d\ln y$, and a second derivative gives the variance:

$$\frac{d\langle n_d\rangle}{d\ln y}=\langle n_d^2\rangle-\langle n_d\rangle^2=\mathrm{Var}(n_d).$$

Since $d\ln y/d\ln P=sm$,

$$n=\frac{d\ln\langle n_d\rangle}{d\ln P}=sm\,\frac{\mathrm{Var}(n_d)}{\langle n_d\rangle}. \tag{10}$$

The exponent is the oxygen exchanged per defect times the relative spread of the defect number.

For large numbers the derivative of $\ln n_d!$ is $\ln n_d$. The curvature of the probability is then

$$\frac{d^2\ln p}{dn_d^2}=-\frac1{n_d}-\frac{\nu^2}{Q}.$$

A Gaussian peak has a variance equal to minus the inverse curvature, so

$$\frac{\mathrm{Var}(n_d)}{\langle n_d\rangle}=\frac1{1+\nu^2\langle n_d\rangle/Q}, \tag{11}$$

with $Q$ taken at the mean. Without background carriers, $Q=\nu\langle n_d\rangle$ and the ratio is $1/(\nu+1)$. With $Q_0\gg\nu^2\langle n_d\rangle$ the ratio tends to 1. Equation (10) then gives $n=sm/(\nu+1)$ and $n=sm$, the two results of Route 1.

Direct summation of (9) checks the Gaussian step. The table uses $\nu=2$ and assumed values of $Q_0$ and $y$.

| $Q_0$ | $y$ | $\langle n_d\rangle$ | $\mathrm{Var}/\langle n_d\rangle$, summed | Equation (11) |
|---|---|---|---|---|
| 0 | 4 × 10⁶ | 99.8 | 0.334 | 0.333 |
| 200 | 1.6 × 10⁷ | 99.8 | 0.501 | 0.500 |
| 2000 | 1.6 × 10⁷ | 3.96 | 0.992 | 0.992 |

The first row has a ratio close to $1/3$, which for doubly charged cation vacancies in $MO$ means $n=1/6$. The last row has a ratio close to 1, which means $n=1/2$.

### Magnetite

Let the lattice sites of the film hold $N_2$ ions Fe²⁺ and $N_3$ ions Fe³⁺. Their charges can be arranged in

$$W=\frac{(N_2+N_3)!}{N_2!\,N_3!}$$

ways. Three added vacancies turn eight Fe²⁺ into Fe³⁺. For large ion numbers this multiplies $W$ by $(N_2/N_3)^8$. Near the composition Fe₃O₄ the factor is $2^{-8}$, or $2^{-8/3}$ per vacancy. Three added interstitials turn eight Fe³⁺ into Fe²⁺ and take three Fe²⁺ from the lattice sites. This multiplies $W$ by $(N_3/N_2)^8\,[N_2/(N_2+N_3)]^3$, which near Fe₃O₄ is $2^8/3^3$, or $2^{8/3}/3$ per interstitial. Neither factor depends on pressure, so each can be absorbed into the weight of its defect.

With $n_V$ vacancies and $n_I$ interstitials, both dilute, the probability separates:

$$p(n_V,n_I)\propto\frac{y_V^{n_V}}{n_V!}\,\frac{y_I^{n_I}}{n_I!},\qquad
y_V\propto P^{2/3},\quad y_I\propto P^{-2/3}. \tag{12}$$

The powers of $P$ come from the gas term, because a vacancy takes up $2/3$ of an O₂ molecule and an interstitial releases the same amount. Each factor is a Poisson distribution, whose mean equals its parameter:

$$\langle n_V\rangle=y_V\propto P^{2/3},\qquad \langle n_I\rangle=y_I\propto P^{-2/3}.$$

Multiplying each mean by its mobility factor and adding gives (8) again.

## Reading the V-shaped curve

Setting the derivative of (8) to zero gives the minimum:

$$P_{\min}=\left(\frac BA\right)^{3/4},\qquad D^*_{\min}=2\sqrt{AB}.$$

In these variables the curve and its local exponent are

$$D^*=D^*_{\min}\cosh\!\left(\tfrac23\ln\frac P{P_{\min}}\right),\qquad
n=\tfrac23\tanh\!\left(\tfrac23\ln\frac P{P_{\min}}\right). \tag{13}$$

On logarithmic axes this is a V with a rounded bottom. Its arms approach slopes $-2/3$ and $+2/3$. An exponent between these values can therefore come from two defects acting together, without any change in their charge.

For a numerical model at one fixed temperature, assume $P_{\min}=$ 10⁻⁸ and $D^*_{\min}=$ 10⁻¹² cm²/s. Let the film be 200 nm thick. The time for a root-mean-square tracer displacement of one film thickness $d$, along the film normal in an unbounded medium, is $t=d^2/(2D^*)$.

| $P$ | $D^*$ (cm²/s) | Local exponent $n$ | $t$ (s) |
|---|---|---|---|
| 10⁻¹⁰ | 1.08 × 10⁻¹¹ | −0.664 | 18.5 |
| 10⁻⁹ | 2.43 × 10⁻¹² | −0.608 | 82.4 |
| 10⁻⁸ | 10⁻¹² | 0 | 200 |
| 10⁻⁶ | 1.08 × 10⁻¹¹ | 0.664 | 18.5 |

In this model, iron moves most slowly at $P_{\min}$. Either a lower or a higher oxygen pressure shortens $t$.

## What each route assumes

**Both routes** assume a neutral single-phase film in equilibrium with ideal oxygen gas at fixed temperature. Defects are dilute and do not interact. The factor $\kappa$ is independent of pressure. In the general result, one defect type with one charge carries the tracer, and these defects, the fixed dopants and the compensating carriers are the only charged species. The magnetite result adds two defect types, ideal mixing of Fe²⁺ and Fe³⁺, and a composition close to Fe₃O₄.

**Route 1** assumes that activities can be replaced by concentrations in the law of mass action. It imposes neutrality on the average concentrations through (2). It needs the constants $K$ to be independent of pressure, but not their values.

**Route 2** assumes Boltzmann probabilities and equally weighted arrangements of defects and carriers at a given defect number. It builds neutrality into every arrangement. Equation (10) follows from (9) for any mean defect number, while the derivation of (11) also uses large numbers and a Gaussian peak. The magnetite step needs large ion numbers, so that one defect changes the charge arrangements by a fixed factor.